# Periodic screw-dislocation dipoles: image sums, linear error and core energy: test program

```python
"""Periodic screw-dislocation dipole from summed elastic images.

Result under test: the image sum of the antiplane displacement w equals a
periodic field plus a linear term s.r that depends on the summation region.
Two offsets fix s.  With the linear term and the mean stress removed, the
elastic energy E0 is independent of the region, and
    core energy = (lattice energy - E0) / 2
is the same for every cell shape.

Symbols: in-plane vectors are complex numbers x + i y; c1, c2 cell vectors;
area S; +b at zp, -b at zm, d = zp - zm; mu = C44; r_c core radius (= b).
Lattice model: rigid columns on a triangular lattice of spacing a, neighbours
joined by periodic parabolic wells of stiffness k = mu/sqrt(3) per length.
Energies are per length of line, in eV/angstrom.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.sparse.linalg import spsolve

# Rough typical values for GaN
a = 3.19
b = 5.19
c44_gpa = 100.0
mu = c44_gpa * 1e9 * 1e-30 / constants.e
k = mu / np.sqrt(3)
r_c = b
pref = mu * b**2 / (2 * np.pi)
a1 = a + 0j
a2 = a * np.exp(1j * np.pi / 3)


def dot(u, v):
    return (np.conj(u) * v).real


def images(c1, c2, n1, n2):
    m, n = np.meshgrid(np.arange(-n1, n1 + 1), np.arange(-n2, n2 + 1))
    return (m * c1 + n * c2).ravel()


def raw_field(points, R, zp, zm):
    """Summed displacement; each cut is the segment joining a dipole."""
    return np.array([b / (2 * np.pi)
                     * np.angle((z - R - zp) / (z - R - zm)).sum()
                     for z in np.atleast_1d(points)])


def linear_error(c1, c2, R, zp, zm):
    """Gradient s from the offsets of the summed field over c1 and c2."""
    mid = (zp + zm) / 2
    offsets = [np.diff(raw_field([mid - c / 2, mid + c / 2], R, zp, zm))[0]
               for c in (c1, c2)]
    s = np.linalg.solve([[c1.real, c1.imag], [c2.real, c2.imag]], offsets)
    return s[0] + 1j * s[1], offsets


def image_energy(c1, c2, R, zp, zm):
    """Raw image energy and the energy corrected to zero mean stress."""
    d = zp - zm
    S = (np.conj(c1) * c2).imag
    far = R[np.abs(R) > 1e-9]
    raw = pref * (np.log(abs(d) / r_c)
                  + 0.5 * np.log(np.abs(1 - d**2 / far**2)).sum())
    s, _ = linear_error(c1, c2, R, zp, zm)
    h = s - b / S * 1j * d
    return raw, raw - mu * b / 2 * (h.real * d.imag - h.imag * d.real)


def theta_energy(c1, c2, d):
    """Zero-mean-stress energy from the periodic Green function."""
    tau, delta = c2 / c1, d / c1
    n = np.arange(25)
    weight = 2 * (-1.0)**n * np.exp(1j * np.pi * tau * (n + 0.5)**2)
    theta = (weight * np.sin((2 * n + 1) * np.pi * delta)).sum()
    slope = (weight * (2 * n + 1)).sum()
    return pref * (np.log(abs(theta / (slope * np.pi * r_c / c1)))
                   - np.pi * delta.imag**2 / tau.imag)


def lattice(n1, n2, shift):
    """Column positions, bond vectors and the bond difference matrix."""
    j, i = np.divmod(np.arange(n1 * n2), n1)
    heads, vectors = [], []
    for di, dj in ((1, 0), (0, 1), (-1, 1)):
        q = (j + dj) // n2
        heads.append((i + di - q * shift) % n1 + n1 * (j + dj - q * n2))
        vectors.append(np.full(n1 * n2, di * a1 + dj * a2))
    head = np.concatenate(heads)
    tail = np.tile(np.arange(n1 * n2), 3)
    row = np.arange(3 * n1 * n2)
    one = np.ones(len(row))
    D = sparse.csr_matrix((np.concatenate([one, -one]),
                           (np.concatenate([row, row]),
                            np.concatenate([head, tail]))),
                          shape=(len(row), n1 * n2))
    return i * a1 + j * a2, np.concatenate(vectors), D


def relax(D, misfit):
    A = (D.T @ D)[1:, 1:].tocsc()
    u = np.concatenate([[0.0], spsolve(A, -(D.T @ misfit)[1:])])
    stretch = D @ u + misfit
    return u, stretch, 0.5 * k * (stretch**2).sum()


def well_energy(stretch):
    return 0.5 * k * ((stretch - b * np.round(stretch / b))**2).sum()


# name, columns along a1, rows along a2, sideways shift of c2, dipole (m, n)
shapes = [("rhombic", 18, 18, 0, 9, 0),
          ("rectangular", 30, 12, -6, 10, 0),
          ("oblique", 16, 24, 5, 7, 3),
          ("tall", 14, 28, -14, 0, 9),
          ("small", 12, 12, 0, 5, 1)]


def geometry(shape):
    _, n1, n2, shift, m, n = shape
    c1, c2 = n1 * a1, n2 * a2 + shift * a1
    i0, j0 = (n1 + shift - m) // 2, (n2 - n) // 2
    zm = (a1 + a2) / 3 + i0 * a1 + j0 * a2
    return c1, c2, zm + m * a1 + n * a2, zm


print(f"a = {a:.2f} A, b = {b:.2f} A, C44 = {c44_gpa:.0f} GPa (rough GaN)")
print(f"mu = {mu:.4f} eV/A^3, k = {k:.4f} eV/A^3, r_c = {r_c:.2f} A")
print(f"mu b^2/(4 pi) = {pref / 2:.4f} eV/A")

# Periodicity and truncation error, oblique cell
c1, c2, zp, zm = geometry(shapes[2])
d, mid = zp - zm, (zp + zm) / 2
rng = np.random.default_rng(3)
points = mid + (rng.random(12) - 0.5) * c1 + (rng.random(12) - 0.5) * c2
residual = []
for N in (15, 30):
    R = images(c1, c2, N, N)
    s, offsets = linear_error(c1, c2, R, zp, zm)
    residual.append(max(np.abs(raw_field(points + c, R, zp, zm)
                               - raw_field(points, R, zp, zm)
                               - dot(s, c)).max() for c in (c1, c2)))
ratio = residual[0] / residual[1]
assert residual[1] < 0.01 * b
assert max(np.abs(offsets)) > 10 * residual[1]
assert 3.4 < ratio < 4.4
print("Oblique cell, images -N..N along both cell vectors:")
print(f"  raw offsets over c1, c2 (N=30): {offsets[0]:.4f}, "
      f"{offsets[1]:.4f} A")
print(f"  periodicity error after correction, N=15: {residual[0]:.2e} A")
print(f"  periodicity error after correction, N=30: {residual[1]:.2e} A")
print(f"  ratio of the two errors: {ratio:.2f}")

# Two summation regions: different raw results, one corrected energy
block, wide = images(c1, c2, 100, 100), images(c1, c2, 300, 100)
s_block, _ = linear_error(c1, c2, block, zp, zm)
s_wide, _ = linear_error(c1, c2, wide, zp, zm)
K = [(1 / R[np.abs(R) > 1e-9]**2).sum() for R in (block, wide)]
predicted = b / (2 * np.pi) * 1j * np.conj(d * (K[1] - K[0]))
assert abs(s_wide - s_block - predicted) < 2e-3 * abs(predicted)
raw_b, cor_b = image_energy(c1, c2, block, zp, zm)
raw_w, cor_w = image_energy(c1, c2, wide, zp, zm)
assert abs(raw_b - raw_w) > 0.02
assert abs(cor_b - cor_w) < 3e-4
print(f"  |s| equal block {abs(s_block):.5f}, wide block {abs(s_wide):.5f}")
print(f"  |change of s| measured {abs(s_wide - s_block):.6f}, "
      f"from K {abs(predicted):.6f}")
print(f"  raw energy: equal {raw_b:.4f}, wide {raw_w:.4f} eV/A")
print(f"  corrected energy: equal {cor_b:.4f}, wide {cor_w:.4f} eV/A")

# Analytic core energy rests on the long-distance lattice resistance
log_constant = np.euler_gamma + 0.5 * np.log(12)
resistance = quad(lambda x: (1 - np.cos(18 * x))
                  / (np.sin(x) * np.sqrt(3 + np.sin(x)**2)),
                  0, np.pi / 2, limit=200)[0] / np.pi
asymptote = (np.log(9) + log_constant) / (np.sqrt(3) * np.pi)
assert abs(resistance - asymptote) < 1e-5
core_formula = pref / 2 * (np.log(r_c / a) + log_constant)
print(f"Lattice resistance at 9a: integral {resistance:.6f}, "
      f"asymptote {asymptote:.6f}")

# Core energy in five cells
cores, raw_cores, saved = [], [], None
print("Cell: S (A^2), |d| (A), tilt; E_lattice, E0, core, raw core (eV/A)")
for shape in shapes:
    name, n1, n2, shift = shape[:4]
    c1, c2, zp, zm = geometry(shape)
    d, mid = zp - zm, (zp + zm) / 2
    S = (np.conj(c1) * c2).imag
    tilt = b / S * 1j * d
    pos, bond, D = lattice(n1, n2, shift)
    R = images(c1, c2, 40, 40)
    s, offsets = linear_error(c1, c2, R, zp, zm)
    w_raw = raw_field(pos, R, zp, zm)
    w = w_raw - dot(s, pos - mid)
    jumps = b * np.round((D @ w + dot(tilt, bond)) / b)
    u, stretch, e_lat = relax(D, dot(tilt, bond) - jumps)
    assert np.abs(stretch).max() < b / 2
    difference = u - w - np.mean(u - w)
    assert np.abs(difference).max() < 0.05 * b
    e_raw, e_el = image_energy(c1, c2, images(c1, c2, 150, 150), zp, zm)
    assert abs(e_el - theta_energy(c1, c2, d)) < 3e-4
    cores.append((e_lat - e_el) / 2)
    raw_cores.append((e_lat - e_raw) / 2)
    print(f"  {name}: {S:.1f}, {abs(d):.2f}, {abs(tilt):.4f}; {e_lat:.4f}, "
          f"{e_el:.4f}, {cores[-1]:.4f}, {raw_cores[-1]:.4f}")

    # With the wells (jumps) held fixed, the lattice energy must be lowest at
    # the predicted tilt, with the predicted gain
    step = 0.01
    e_at = {t: relax(D, dot(t, bond) - jumps)[2]
            for t in (0j, step + 0j, -step + 0j, 1j * step, -1j * step)}
    best = sum(t * step * (e_at[-t * step] - e_at[t * step])
               / (2 * (e_at[t * step] + e_at[-t * step] - 2 * e_at[0j]))
               for t in (1 + 0j, 1j))
    assert abs(best - tilt) < 1e-5 * abs(tilt)
    gain = e_at[0j] - e_lat
    assert abs(gain - mu * S * abs(tilt)**2 / 2) < 1e-6
    if name == "rhombic":
        e_seam, e_good = well_energy(D @ w_raw), well_energy(D @ w)
        assert e_seam > e_good >= e_at[0j] - 1e-9
        saved = (D, dot(tilt, bond) - jumps, u, e_el, offsets, e_seam,
                 e_good, e_at[0j], gain, abs(best), abs(tilt),
                 np.abs(difference).max())

cores, raw_cores = np.array(cores), np.array(raw_cores)
assert np.ptp(cores) < 5e-4
assert np.abs(cores - core_formula).max() < 5e-4
assert np.ptp(raw_cores) > 100 * np.ptp(cores)
print(f"Core energy: mean {cores.mean():.4f}, formula {core_formula:.4f} eV/A")
print(f"Spread over cells: corrected {np.ptp(cores):.1e}, "
      f"raw {np.ptp(raw_cores):.3f} eV/A")

(D, misfit, u, e_el, offsets, e_seam, e_good, e_fixed, gain, best, tilt,
 worst) = saved
print("Rhombic cell:")
print(f"  raw offsets over c1, c2: {offsets[0]:.4f}, {offsets[1]:.4f} A")
print(f"  untilted, unrelaxed energy: raw field {e_seam:.4f}, "
      f"periodic field {e_good:.4f} eV/A")
print(f"  untilted, relaxed energy: {e_fixed:.4f} eV/A")
print(f"  energy gained by the tilt: {gain:.4f} eV/A")
print(f"  tilt: fixed-well minimum {best:.6f}, formula {tilt:.6f}")
print(f"  largest change of a column on relaxation: {worst:.4f} A")

# Neglected effect: smooth cosine wells instead of parabolic wells.
# Rhombic cell only: there d = c1/2, so by symmetry no elastic force acts on
# the cores.  In the other four cells the cores leave their sites.
for _ in range(80):
    phase = 2 * np.pi * (D @ u + misfit) / b
    gradient = (k * b / (2 * np.pi) * (D.T @ np.sin(phase)))[1:]
    hessian = (k * (D.T @ sparse.diags(np.cos(phase)) @ D))[1:, 1:].tocsc()
    if np.abs(gradient).max() < 1e-11:
        break
    move = -spsolve(hessian, gradient)
    u[1:] += move * min(1.0, 0.05 * b / np.abs(move).max())
assert np.abs(gradient).max() < 1e-9
assert np.linalg.eigvalsh(hessian.toarray())[0] > 0
e_cos = k * b**2 / (4 * np.pi**2) * (1 - np.cos(phase)).sum()
core_cos = (e_cos - e_el) / 2
assert core_cos < cores[0]

# Line energy at a rough device-layer density, counting every line as a screw;
# it also depends on how the lines are arranged.  Then other neglected effects
density_cm2 = 1e9
film_um = 2.0
outer = 1e8 / np.sqrt(np.pi * density_cm2)
line = cores.mean() + pref / 2 * np.log(outer / r_c)
quartic = quad(lambda r: mu / 2 * (b / (2 * np.pi * r))**4 * 2 * np.pi * r,
               r_c, np.inf)[0]
e15, eps_r = 0.3, 9.5
piezo = e15**2 / (eps_r * constants.epsilon_0) / (c44_gpa * 1e9)
soft_per_k, t_use = 5e-5, 500.0
kt = constants.k * t_use / constants.e
print(f"Line at {density_cm2:.0e} cm^-2: outer radius {outer:.0f} A")
print(f"  line energy {line:.3f} eV/A = {10 * line:.2f} eV/nm")
print(f"  energy per period b {line * b:.1f} eV; kT at {t_use:.0f} K "
      f"{kt:.4f} eV")
print("Neglected effects:")
print(f"  cosine-well core energy {core_cos:.4f} eV/A, "
      f"change {100 * (core_cos / cores[0] - 1):.1f} %")
print(f"  cosine-well change relative to line energy "
      f"{100 * (core_cos - cores[0]) / line:.1f} %")
print(f"  quartic elastic energy outside r_c, order {quartic:.4f} eV/A")
print(f"  piezoelectric stiffening (none for an infinite straight screw along c), bound {100 * piezo:.2f} % "
      f"(e15 {e15} C/m^2, eps_r {eps_r}, rough)")
print(f"  C44 softening 300 to {t_use:.0f} K "
      f"{100 * soft_per_k * (t_use - 300):.1f} % "
      f"({soft_per_k:.0e} per K, rough)")
print(f"  outer radius / film thickness ({film_um:.0f} um) "
      f"{outer / (film_um * 1e4):.3f}")
print("success")
```

Running it gives:

```
a = 3.19 A, b = 5.19 A, C44 = 100 GPa (rough GaN)
mu = 0.6242 eV/A^3, k = 0.3604 eV/A^3, r_c = 5.19 A
mu b^2/(4 pi) = 1.3379 eV/A
Oblique cell, images -N..N along both cell vectors:
  raw offsets over c1, c2 (N=30): -0.8013, 0.6746 A
  periodicity error after correction, N=15: 3.38e-03 A
  periodicity error after correction, N=30: 8.72e-04 A
  ratio of the two errors: 3.88
  |s| equal block 0.02786, wide block 0.03114
  |change of s| measured 0.013692, from K 0.013692
  raw energy: equal 3.9860, wide 3.7940 eV/A
  corrected energy: equal 3.2105, wide 3.2105 eV/A
Lattice resistance at 9a: integral 0.738209, asymptote 0.738210
Cell: S (A^2), |d| (A), tilt; E_lattice, E0, core, raw core (eV/A)
  rhombic: 2855.3, 28.71, 0.0522; 9.4937, 3.3224, 3.0856, 2.5388
  rectangular: 3172.6, 31.90, 0.0522; 11.6015, 5.4302, 3.0856, 2.7994
  oblique: 3384.1, 28.35, 0.0435; 9.3818, 3.2105, 3.0856, 2.6979
  tall: 3454.6, 28.71, 0.0431; 10.2251, 4.0538, 3.0856, 2.6678
  small: 1269.0, 17.76, 0.0726; 8.4029, 2.2317, 3.0856, 2.6396
Core energy: mean 3.0856, formula 3.0856 eV/A
Spread over cells: corrected 3.3e-05, raw 0.261 eV/A
Rhombic cell:
  raw offsets over c1, c2: -0.2558, 1.2975 A
  untilted, unrelaxed energy: raw field 22.6354, periodic field 11.9215 eV/A
  untilted, relaxed energy: 11.9203 eV/A
  energy gained by the tilt: 2.4266 eV/A
  tilt: fixed-well minimum 0.052185, formula 0.052185
  largest change of a column on relaxation: 0.0091 A
Line at 1e+09 cm^-2: outer radius 1784 A
  line energy 10.899 eV/A = 108.99 eV/nm
  energy per period b 56.6 eV; kT at 500 K 0.0431 eV
Neglected effects:
  cosine-well core energy 2.4652 eV/A, change -20.1 %
  cosine-well change relative to line energy -5.7 %
  quartic elastic energy outside r_c, order 0.0169 eV/A
  piezoelectric stiffening (none for an infinite straight screw along c), bound 1.07 % (e15 0.3 C/m^2, eps_r 9.5, rough)
  C44 softening 300 to 500 K 1.0 % (5e-05 per K, rough)
  outer radius / film thickness (2 um) 0.089
success
```
